A thick, lightly doped n-type layer of In$_{0.53}$Ga$_{0.47}$As holds a known density $n$ of free electrons. To find the built-in voltage of a junction with this layer one needs the chemical potential that belongs to this density. For a parabolic band the link is the familiar effective density of states. In this material, however, the conduction band departs visibly from a parabola within a few thermal energies of its edge. The question is how many thermally accessible states the bending adds.

## The model

Energies are measured from the conduction-band edge. The band is isotropic, has twofold spin degeneracy, and obeys

$$E(1+\alpha E)=\frac{\hbar^2k^2}{2m},\qquad \alpha>0,\quad E\ge 0, \tag{1}$$

where $m$ is the mass at the band edge. The layer is thick enough for $\mathbf k$ to be treated as a continuous three-dimensional variable. The electrons are nondegenerate: the chemical potential $\mu$ lies several $k_BT$ below the edge, and the occupation is $e^{(\mu-E)/k_BT}$. Then

$$n=N_c\,e^{\mu/k_BT},\qquad N_c=\int_0^\infty g(E)\,e^{-E/k_BT}\,dE, \tag{2}$$

with $g(E)$ the density of states per volume and energy. The upper limit is infinite because the Boltzmann factor suppresses high energies. Two dimensionless numbers will serve:

$$x=\alpha k_BT,\qquad z=\frac{1}{2x}.$$

The result to be derived, in two ways, is

$$N_c=N_0F(x),\qquad N_0=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2},\qquad F=\sqrt{\frac{2z}{\pi}}\;e^{z}K_2(z), \tag{3}$$

where $K_2$ is the modified Bessel function of the second kind,

$$K_2(z)=\int_0^\infty\cosh 2\theta\;e^{-z\cosh\theta}\,d\theta . \tag{4}$$

The formula is exact for the model just stated, that is, for dispersion (1) with Boltzmann occupation.

## First derivation: density of states and a hyperbolic angle

A volume $V$ has $V/(2\pi)^3$ wave vectors per unit volume of $k$-space, each with two spin states. The number of states per volume inside a sphere of radius $k$ is therefore

$$N(k)=\frac{2}{(2\pi)^3}\,\frac{4\pi k^3}{3}=\frac{k^3}{3\pi^2}. \tag{5}$$

Differentiation gives $g=(k/\pi^2)\,(k\,dk/dE)$. From (1),

$$k=\left(\frac{2m}{\hbar^2}\right)^{1/2}\sqrt{E(1+\alpha E)},\qquad k\frac{dk}{dE}=\frac{m}{\hbar^2}(1+2\alpha E).$$

Since $m/\hbar^2=\tfrac12(2m/\hbar^2)$, the product is

$$g(E)=\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\sqrt{E(1+\alpha E)}\,(1+2\alpha E). \tag{6}$$

The square root suggests a variable that makes it rational. Put $1+2\alpha E=\cosh\theta$. Then

$$E(1+\alpha E)=\frac{(1+2\alpha E)^2-1}{4\alpha}=\frac{\sinh^2\theta}{4\alpha},\qquad dE=\frac{\sinh\theta}{2\alpha}\,d\theta,\qquad \frac{E}{k_BT}=z(\cosh\theta-1).$$

The square root contributes $\sinh\theta/(2\sqrt\alpha)$, so the integral in (2) becomes

$$N_c=\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\frac{e^{z}}{4\alpha^{3/2}}\int_0^\infty\sinh^2\theta\cosh\theta\;e^{-z\cosh\theta}\,d\theta . \tag{7}$$

One factor $\sinh\theta$ belongs to the derivative of the exponential, because $\sinh\theta\,e^{-z\cosh\theta}=-\frac1z\frac{d}{d\theta}e^{-z\cosh\theta}$. Integration by parts moves the derivative onto $\sinh\theta\cosh\theta$. The boundary terms vanish, at $\theta=0$ through $\sinh\theta$ and at infinity through the exponential. With $\frac{d}{d\theta}(\sinh\theta\cosh\theta)=\cosh^2\theta+\sinh^2\theta=\cosh2\theta$,

$$\int_0^\infty\sinh^2\theta\cosh\theta\,e^{-z\cosh\theta}d\theta=\frac1z\int_0^\infty\cosh2\theta\,e^{-z\cosh\theta}d\theta=\frac{K_2(z)}{z}. \tag{8}$$

It remains to collect factors. From $\alpha=1/(2zk_BT)$ we have $\alpha^{-3/2}=2^{3/2}z^{3/2}(k_BT)^{3/2}$, and $2^{3/2}/4=1/\sqrt2$. Hence

$$N_c=\frac{1}{2\pi^2}\left(\frac{2mk_BT}{\hbar^2}\right)^{3/2}\sqrt{\frac z2}\;e^zK_2(z).$$

For the parabolic band, (6) with $\alpha=0$ and $t=E/k_BT$ leaves $\int_0^\infty\sqrt t\,e^{-t}dt=\Gamma(3/2)=\sqrt\pi/2$ in place of $\sqrt{z/2}\,e^zK_2$. This gives

$$N_0=\frac{1}{4\pi^{3/2}}\left(\frac{2mk_BT}{\hbar^2}\right)^{3/2}=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.$$

The ratio is $F=(2/\sqrt\pi)\sqrt{z/2}\,e^zK_2(z)=\sqrt{2z/\pi}\,e^zK_2(z)$, which is (3).

**The leading correction.** For weak nonparabolicity, expand (6) to first order in $xt=\alpha E$:

$$\sqrt{1+xt}\,(1+2xt)\simeq1+\left(\tfrac12+2\right)xt=1+\tfrac52xt.$$

The average of $t$ with weight $\sqrt t\,e^{-t}$ is $\Gamma(5/2)/\Gamma(3/2)=3/2$. Therefore

$$F\simeq1+\frac52\cdot\frac32\,x=1+\frac{15}{4}\,\alpha k_BT. \tag{9}$$

To see what the bending does at a given energy, write $g=(k^2/\pi^2)\,dk/dE$. The wave number is larger than in a parabolic band, and $k^2$ grows by the factor $1+xt$. The band is also flatter, so its states lie closer together in energy: $dk/dE$ grows by the factor $(1+2xt)/\sqrt{1+xt}\simeq1+\tfrac32xt$. The two add up to $\tfrac52xt$, and the flatter slope supplies three fifths of the leading correction.

## Second derivation: counting states and a differential equation

The density of states can be avoided. Let $N(E)$ be the number of states per volume below $E$. From (5) and (1),

$$N(E)=\frac{1}{3\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}[E(1+\alpha E)]^{3/2}.$$

Since $g=dN/dE$, integrating (2) by parts gives

$$N_c=\frac{1}{k_BT}\int_0^\infty N(E)\,e^{-E/k_BT}\,dE. \tag{10}$$

The boundary terms vanish because $N(0)=0$ and $N(E)$ grows as a power of $E$. With $t=E/k_BT$, and after division by the value at $x=0$, which contains $\Gamma(5/2)=3\sqrt\pi/4$,

$$F(x)=\frac{4}{3\sqrt\pi}\int_0^\infty t^{3/2}(1+xt)^{3/2}e^{-t}\,dt. \tag{11}$$

Let $u=1+2xt=1+t/z$. Then $t(1+xt)=(u^2-1)/(4x)=z(u^2-1)/2$, $dt=z\,du$ and $e^{-t}=e^ze^{-zu}$, so

$$F=\frac{4}{3\sqrt\pi}\,\frac{z^{5/2}}{2^{3/2}}\,e^zI(z),\qquad I(z)=\int_1^\infty(u^2-1)^{3/2}e^{-zu}\,du. \tag{12}$$

**An equation for $I$.** Two derivatives with respect to $z$ bring down $u^2$, so $I''-I=\int_1^\infty(u^2-1)^{5/2}e^{-zu}du$. Multiply by $z$ and integrate by parts; the boundary terms vanish:

$$z(I''-I)=\int_1^\infty5u(u^2-1)^{3/2}e^{-zu}\,du=-5I'. \tag{13}$$

Now set $w=z^2I$, so that $w'=2zI+z^2I'$ and $w''=2I+4zI'+z^2I''$. In the combination below the terms $2z^2I+2z^2I-4z^2I$ cancel, and

$$z^2w''+zw'-(z^2+4)w=z^3\left[z(I''-I)+5I'\right]=0. \tag{14}$$

This is the modified Bessel equation of order two.

**$K_2$ solves the same equation.** Acting on the exponential in (4),

$$\left(z^2\partial_z^2+z\partial_z-z^2\right)e^{-z\cosh\theta}=(z^2\sinh^2\theta-z\cosh\theta)\,e^{-z\cosh\theta}=\partial_\theta^2e^{-z\cosh\theta}.$$

Two integrations by parts move $\partial_\theta^2$ onto $\cosh2\theta$, which gives $4\cosh2\theta$. The boundary terms contain $\sinh\theta$ or $\sinh2\theta$ at $\theta=0$ and vanish. So $K_2$ satisfies (14).

**The two are proportional.** For two solutions of (14), the Wronskian $D=wK_2'-w'K_2$ obeys $D'=-D/z$, so $D=c/z$. Both functions and their derivatives fall exponentially at large $z$, so $D$ falls faster than $1/z$. This requires $c=0$, and hence $w=CK_2$.

**The constant.** At large $z$, put $u=1+s/z$ in $I$. Then $u^2-1\to2s/z$, and

$$w\to z^2\,\frac{e^{-z}}{z}\left(\frac2z\right)^{3/2}\Gamma(5/2)=\frac{3\sqrt\pi}{\sqrt2}\,\frac{e^{-z}}{\sqrt z}.$$

In (4) small $\theta$ dominates, $\cosh\theta\simeq1+\theta^2/2$, and the Gaussian integral gives $K_2\to\sqrt{\pi/(2z)}\,e^{-z}$. The ratio is $C=3$, so $I=3K_2/z^2$. Inserting this in (12), the factor is $4/(2^{3/2}\sqrt\pi)=\sqrt{2/\pi}$, and (3) follows again.

**The correction with a bound.** Equation (11) also controls the error of (9). Taylor's theorem for $y=xt>0$ reads

$$(1+y)^{3/2}=1+\tfrac32y+\tfrac38y^2(1+\xi)^{-1/2},\qquad0<\xi<y.$$

The last term lies between 0 and $\tfrac38y^2$. With weight $t^{3/2}e^{-t}$ the averages are $\langle t\rangle=\tfrac52$ and $\langle t^2\rangle=\tfrac72\cdot\tfrac52=\tfrac{35}{4}$. Thus

$$0<F-1-\frac{15}{4}x<\frac{105}{32}x^2. \tag{15}$$

The next Taylor term is $-\tfrac1{16}y^3$, with $\langle t^3\rangle=\tfrac{315}{8}$, so

$$F=1+\frac{15}{4}x+\frac{105}{32}x^2-\frac{315}{128}x^3+\dots \tag{16}$$

The ratio of term $j+1$ to term $j$ is $x\,(3/2-j)(j+5/2)/(j+1)$, whose magnitude grows as $jx$. The series therefore diverges for every $x>0$. It is asymptotic: a few terms serve well at small $x$, while (3) holds for any $x$.

**The opposite limit.** For $x\to\infty$, (11) gives $F\to\frac{4}{3\sqrt\pi}x^{3/2}\Gamma(4)=8x^{3/2}/\sqrt\pi$, and $N_c$ grows as $T^3$ instead of $T^{3/2}$. This is the count for the linear band $E=\hbar vk$ with $v=1/\sqrt{2m\alpha}$, which is the leading behaviour of (1) at high energy. A constant offset $-1/(2\alpha)$ remains, but it is negligible against $k_BT$ in this limit. Directly, $N_c=\frac1{\pi^2}\int_0^\infty k^2e^{-\hbar vk/k_BT}dk=\frac{2}{\pi^2}(k_BT/\hbar v)^3$, which equals $8N_0x^{3/2}/\sqrt\pi$.

Formula (3) was also tested against direct $k$-space quadrature at $x=0.003$, 0.03, 0.2, 1, 10 and 100, with a largest relative difference of about $2\times10^{-16}$. A sum over the discrete states of a periodic box at $x=0.2$ agrees to $3\times10^{-11}$.

## Numbers for an InGaAs layer

Take $m=0.041\,m_0$, with $m_0$ the free-electron mass, $\alpha=1.2$ eV$^{-1}$ and $T=300$ K. The material values are rough typical ones. With $k_BT=25.852$ meV,

$$x=1.2\times0.025852=0.03102,\qquad z=16.117,\qquad e^zK_2(z)=0.34947,$$

$$F=\sqrt{\frac{2\times16.117}{\pi}}\times0.34947=1.1194.$$

The parabolic value is $N_0=2.083\times10^{17}$ cm$^{-3}$, so

$$N_c=1.1194\,N_0=2.33\times10^{17}\ \text{cm}^{-3}=2.33\times10^{23}\ \text{m}^{-3}.$$

The linear formula gives 1.1163, and the second-order one 1.1195. These are the two bounds in (15), and $F$ lies between them. At fixed density the added states lower the chemical potential by $k_BT\ln F=2.9$ meV. With $m$ and $\alpha$ held fixed, $F$ is 1.030 at 77 K and 1.161 at 400 K.

## What each derivation assumes

Both derivations share the physical model: three dimensions, an isotropic band with a single $\alpha$ continued to infinite energy, and Boltzmann occupation. They differ in what they ask of the mathematics.

The first needs the density of states, hence a differentiable band, and a substitution fitted to (1). In return the Bessel function appears with its prefactor, and nothing has to be known about its behaviour at large $z$. Equation (6) can also be used with any other occupation function.

The second needs only the number of states below each energy, but (10) uses the fact that the derivative of a Boltzmann factor is proportional to the factor itself. For Fermi occupation $f$, the weight $e^{-E/k_BT}/k_BT$ must be replaced by $-df/dE$. Identifying the integral with $K_2$ takes a differential equation, a decay condition and a limit to fix the constant. In return, (11) yields the strict bound (15).

The shared assumptions decide where the number can be used.

**Boltzmann occupation.** Let $\eta=\mu/k_BT<0$. The Fermi function expands as $\sum_{j\ge1}(-1)^{j+1}e^{j(\eta-t)}$. Term $j$ is a Boltzmann integral at temperature $T/j$, so

$$\frac n{N_0}=\sum_{j\ge1}(-1)^{j+1}\frac{e^{j\eta}}{j^{3/2}}F(x/j),\qquad \frac{n}{N_ce^\eta}-1\simeq-\frac{e^\eta}{2^{3/2}}\frac{F(x/2)}{F(x)}.$$

At $n=10^{16}$ cm$^{-3}$ the full Fermi integral gives $-1.4\%$, well below the 12% band correction at 300 K. At 77 K the same density gives $-12\%$, against a band correction of only 3%. At $10^{18}$ cm$^{-3}$ the chemical potential is 71 meV above the edge, whereas (2) would place it at 38 meV. There the Boltzmann result fails.

**Three dimensions.** In a film of thickness $L$ with hard walls, $k_z=\nu\pi/L$ with $\nu=1,2,\dots$, and $E_\nu$ is the energy (1) at $k=k_z$. For motion in the plane, $k_\parallel dk_\parallel=(m/\hbar^2)(1+2\alpha E)dE$. Each subband then contributes, per area,

$$\frac{m}{\pi\hbar^2}\int_{E_\nu}^\infty(1+2\alpha E)e^{-E/k_BT}dE=\frac{mk_BT}{\pi\hbar^2}e^{-E_\nu/k_BT}\left[1+2\alpha(E_\nu+k_BT)\right].$$

The sum over $\nu$, divided by $L$ and compared with $N_c$, gives 0.980 at 500 nm, 0.899 at 100 nm and 0.095 at 10 nm, with energies still measured from the bulk edge. For thick films the loss has a simple source: the walls exclude $k_z=0$. In the parabolic case this costs a fraction $\lambda/2L$, where $\lambda=\sqrt{2\pi\hbar^2/(mk_BT)}=21$ nm is the thermal wavelength. That estimate is 2.1% at 500 nm and 11% at 100 nm, close to the computed losses of 2.0% and 10%.

**A single $\alpha$.** A Kane model with a split-off valence band obeys

$$E'(E'+E_g)(E'+E_g+\Delta)=P^2k^2\left(E'+E_g+\tfrac23\Delta\right),\qquad E=E'+\frac{\hbar^2k^2}{2m_0}.$$

With rough values $E_g=0.74$ eV and $\Delta=0.33$ eV, and $P$ chosen to keep the same $m$, it gives $F=1.112$, which is 0.6% below the value found above. Most of this difference comes from the value of $\alpha$, not from the form (1). Near the edge this model has $\alpha=1.144$ eV$^{-1}$. With that value (3) gives $F=1.114$, and the Kane result lies only 0.1% below it. It still omits remote bands and anisotropy.

**Real layers.** The example resembles the thick, lightly doped absorber of an InGaAs photodiode, where (3) is a fair description of the band states in equilibrium, within the accuracy of $m$ and $\alpha$. It does not describe an absorber depleted by reverse bias. It also treats the electrons as independent: at $10^{16}$ cm$^{-3}$ and 300 K a Debye screening estimate with a dielectric constant of about 14 lowers $\mu$ by a further 1 to 2 meV, which is not small against the 2.9 meV band correction. Temperature also changes the parameters. If the gap shrinks by roughly 0.35 meV/K while $P$ and $\Delta$ stay fixed, $N_c$ at 400 K falls by 5.6% relative to its value with the 300 K gap. The fall comes from the band-edge mass, which drops by about 4% with the gap and lowers $N_0$ by 6.2%. The nonparabolic factor itself rises by 0.7%, because a smaller gap bends the band more strongly. This estimate puts the whole gap shift into the mass. If only the thermal-expansion part acts on the mass, as is often assumed, a rough 0.12 meV/K gives a fall of about 1.9% instead. The L valleys, placed roughly 0.55 eV higher with four valleys of mass $0.25\,m_0$, hold about $3\times10^{-8}$ of the $\Gamma$ population in equilibrium at 300 K. The figure depends exponentially on the offset and moves by more than a factor of ten for a change of 0.1 eV, but the fraction stays negligible. A transistor channel about 10 nm thick, filled to $10^{18}$ cm$^{-3}$ or more, breaks two assumptions at once: confinement lifts the lowest subband above the bulk edge, and the electrons are degenerate. For hard walls the lift is about 83 meV; the finite barriers of a real channel make it smaller. The tenfold reduction found above reflects the hard-wall lift; measured from the subband edge, the effective density of states is not reduced. Such a channel calls for a subband sum with Fermi occupation. The remaining figures are in the numerical output below.

## Computed values

```
TESTS
Bessel vs k-space integral, worst rel. error: 2.2e-16
Bessel vs box-state sum, rel. error: 3.2e-11
DOS vs counted states, rel. error: 5.6e-05
series coefficients at x = 1e-4: 3.7503, 3.2810, -2.4604
F/(8 x^1.5/sqrt(pi)) at x = 1e4: 1.00005
EXAMPLE, rough In0.53Ga0.47As values
m/m0 = 0.041, alpha = 1.2 1/eV, T = 300 K
kT = 25.852 meV
x = alpha kT = 0.03102
z = 1/(2x) = 16.117
exp(z) K2(z) = 0.34947
N0 (parabolic) = 2.0833e+17 cm^-3
F exact = 1.11942
F first order = 1.11633
F second order = 1.11949
Nc (Kane) = 2.3321e+17 cm^-3 = 2.3321e+23 m^-3
chemical potential shift -kT ln F = -2.916 meV
T = 77 K, fixed m and alpha: F = 1.03007, first order 1.02986
T = 400 K, fixed m and alpha: F = 1.16056, first order 1.15511
NEGLECTED EFFECTS
n = 1e+16 cm^-3: mu-Ec Fermi -81.05 meV, Boltzmann -81.42 meV
  n/(Nc exp(eta)) - 1 = -1.42 %
  leading Fermi correction = -1.45 %
n = 1e+18 cm^-3: mu-Ec Fermi 70.56 meV, Boltzmann 37.64 meV
  n/(Nc exp(eta)) - 1 = -72.02 %
thermal wavelength = 21.25 nm
film 10 nm: effective DOS / 3D Nc = 0.0953
film 100 nm: effective DOS / 3D Nc = 0.8992
film 500 nm: effective DOS / 3D Nc = 0.9798
gap = 0.74 eV, split-off energy = 0.33 eV (rough)
F, Kane model with split-off band = 1.11248
  relative to single-alpha F: -0.62 %
gap slope = -0.35 meV/K (rough)
Nc change at 400 K from gap shrinkage = -5.57 %
L valleys: offset 0.55 eV, mass 0.25 m0, 4 valleys (rough)
L to Gamma population ratio = 3.1e-08
```
